# Graphene Saturation Velocity from Two Half-Discs Separated by One Phonon Energy: verification in Python

```python
"""Saturation velocity of graphene from two half-disc occupations.

Result under test (hbar = 1): if forward states (kx > 0) are filled to E_plus
and backward states to E_minus = E_plus - Omega, the mean velocity is
    v = 2 Omega/(pi kF) * sqrt(1 - Omega^2/(4 vF^2 kF^2)),  kF = sqrt(pi n),
which tends to 2 Omega/(pi sqrt(pi n)) at high density.
n: electron density, vF: band velocity, Omega: optical phonon energy.
A kinetic equation with Pauli-blocked phonon emission tests whether the field
really produces the half-discs, and sizes finite emission time and elastic
scattering. It holds in the high-density limit and leaves out collisions
between electrons. In it x = (E - EF)/Omega and time is in emission times tau;
s = force*vF*tau/Omega, g = tau/(elastic scattering time).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- half-disc occupation by quadrature, with vF = 1 ----------
nodes, weights = np.polynomial.legendre.leggauss(24)


def half_disc_moments(k_plus, k_minus):
    """Density and mean x velocity, integrated over occupied k states."""
    density, current = 0.0, 0.0
    for centre, edge in ((0.0, k_plus), (np.pi, k_minus)):
        theta = centre + 0.5 * np.pi * nodes
        k = 0.5 * edge * (nodes + 1)
        cell = np.outer(0.5 * np.pi * weights, 0.5 * edge * weights * k)
        cell = cell * 4 / (2 * np.pi) ** 2
        density += cell.sum()
        current += (cell * np.cos(theta)[:, None]).sum()
    return density, current / density


def solve_half_discs(q):
    """Edges and velocity at kF = 1 for edge difference q = Omega/(vF kF)."""
    target = 1 / np.pi
    k_minus = brentq(lambda k: half_disc_moments(k + q, k)[0] - target,
                     0.0, 1.0, xtol=1e-14)
    return k_minus + q, k_minus, half_disc_moments(k_minus + q, k_minus)[1]


def closed_form(q):
    return 2 * q / np.pi * np.sqrt(1 - q**2 / 4)


for q in (0.05, 0.4, 1.2):
    assert abs(solve_half_discs(q)[2] / closed_form(q) - 1) < 1e-9
q_small = 0.05
deficit = 1 - solve_half_discs(q_small)[2] / (2 * q_small / np.pi)
assert abs(deficit / (q_small**2 / 8) - 1) < 0.01
# Lowest density for two complete half-discs: the backward one is just empty.
n_edge, v_edge = half_disc_moments(1.0, 0.0)
q_edge = 1 / np.sqrt(np.pi * n_edge)
assert abs(q_edge - np.sqrt(2)) < 1e-9
assert abs(v_edge - closed_form(q_edge)) < 1e-9
assert abs(v_edge - 2 / np.pi) < 1e-9

# Turning of k while the field raises |k| from 1 to 1 + q at fixed ky.
theta0, q_turn = np.deg2rad(50), 1e-3
kx0, ky0 = np.cos(theta0), np.sin(theta0)
push = brentq(lambda d: np.hypot(kx0 + d, ky0) - 1 - q_turn, 0, 1, xtol=1e-15)
turn = np.arctan2(ky0, kx0 + push) - theta0
assert abs(turn / (-q_turn * np.tan(theta0)) - 1) < 0.01


# ---------- kinetic equation in the high-density limit ----------
def kinetic_run(s, g, cells):
    """Evolve a Fermi disc; return drift/half-disc drift, x, cos(theta), f."""
    dx, half_range, n_angle = 1 / cells, 6, 24
    x = (np.arange(2 * half_range * cells) + 0.5) * dx - half_range
    cosine = np.cos((np.arange(n_angle) + 0.5) * np.pi / n_angle)
    forward = cosine > 0
    f = np.tile((x < 0).astype(float), (n_angle, 1))
    dt = 0.9 / (s / dx + 1 + g)
    courant = (np.abs(cosine) * s * dt / dx)[:, None]
    upstream = np.empty_like(f)
    empty, full = np.zeros(cells), np.ones(cells)
    for _ in range(int(max(20 / s, 100) / dt)):
        mean = f.mean(axis=0)
        above = np.concatenate((mean[cells:], empty))
        below = np.concatenate((full, mean[:-cells]))
        upstream[forward, 1:] = f[forward, :-1]
        upstream[forward, 0] = 1.0
        upstream[~forward, :-1] = f[~forward, 1:]
        upstream[~forward, -1] = 0.0
        source = dt * (above + g * mean)
        loss = dt * (above + 1 - below + g)
        f = f + courant * (upstream - f) + source - loss * f
    ratio = np.pi * dx * (cosine[:, None] * f).mean(axis=0).sum()
    return ratio, x, cosine, f


def drift_ratio(s, g, cells=25):
    """Remove the first-order mesh error with two meshes."""
    return 2 * kinetic_run(s, g, 2 * cells)[0] - kinetic_run(s, g, cells)[0]


plateau_a = drift_ratio(0.03, 0.0)
plateau_b = drift_ratio(0.06, 0.0)
assert abs(plateau_a - 1) < 0.01
assert abs(plateau_b - plateau_a) < 0.03
_, x, cosine, f = kinetic_run(0.03, 0.0, 50)
middle = np.abs(x) < 0.2
forward_filling = f[cosine > 0][:, middle].mean()
backward_filling = f[cosine < 0][:, middle].mean()
assert forward_filling > 0.97 and backward_filling < 0.03
ohmic_numeric = drift_ratio(0.01, 0.4)
ohmic_formula = np.pi * 0.01 / (2 * 0.4)
assert abs(ohmic_numeric / ohmic_formula - 1) < 0.05

# ---------- worked example: rough values for clean graphene ----------
density_cm2 = 1e13
velocity_F = 1e6            # m/s
omega_eV = 0.16
tau_emission = 0.2e-12      # s
tau_phonon = 2e-12          # s
mobility_cm2 = 2e4
field_MVcm = 0.002
temperature = 300.0         # K
hbar_eVs = const.hbar / const.e
n_SI = density_cm2 * 1e4
kF = np.sqrt(np.pi * n_SI)
EF = hbar_eVs * velocity_F * kF
q_example = omega_eV / EF
k_plus, k_minus, v_scaled = solve_half_discs(q_example)
v_limit = 2 * omega_eV / (np.pi * hbar_eVs * kF)
v_finite = v_scaled * velocity_F
assert abs(v_finite / (closed_form(q_example) * velocity_F) - 1) < 1e-9
n_min = (omega_eV / (hbar_eVs * velocity_F)) ** 2 / (2 * np.pi)

field_SI = field_MVcm * 1e8
tau_elastic = mobility_cm2 * 1e-4 * EF / velocity_F**2
g_example = tau_emission / tau_elastic
s_example = field_SI * velocity_F * tau_emission / omega_eV
# These drift ratios are for the high-density limit: they leave out the turning
# of k, the varying density of states and the preference for backscattering.
# With these included, the ratio with elastic scattering stays below one even at
# the highest field of the scan, so a value above one there is no real overshoot.
ratio_clean = drift_ratio(s_example, 0.0)
scan = [(m * field_MVcm, drift_ratio(m * s_example, g_example))
        for m in (0.5, 1.0, 2.0)]
ratio_fine = drift_ratio(s_example, g_example, cells=50)
mesh_shift = ratio_fine - scan[1][1]
assert abs(mesh_shift) < 0.02

kT = const.k * temperature / const.e
thermal_phonons = 1 / np.expm1(omega_eV / kT)
power = const.e * n_SI * field_SI * v_limit
# Mean over all modes in the discs of radius twice kF. Emission from the forward
# ceiling to the backward floor reaches only about a third of that area, so the
# occupation of the modes actually fed is about three times this mean, near one.
phonon_modes = 2 * np.pi * (2 * kF) ** 2 / (2 * np.pi) ** 2
hot_phonons = power / (omega_eV * const.e) * tau_phonon / phonon_modes

# Trigonal warping from the nearest-neighbour tight-binding band.
lattice = 2.46e-10
angles = np.linspace(0, 2 * np.pi, 721)
kx = 4 * np.pi / (3 * lattice) + kF * np.cos(angles)
ky = kF * np.sin(angles)
band = np.abs(1 + 2 * np.cos(kx * lattice / 2)
              * np.exp(1j * ky * lattice * np.sqrt(3) / 2))
warping = (band.max() - band.min()) / (band.max() + band.min())

print("INPUTS (rough typical values)")
print(f"electron density                    {density_cm2:.1e} cm^-2")
print(f"band velocity vF                    {velocity_F*100:.1e} cm/s")
print(f"optical phonon energy               {omega_eV:.3f} eV")
print(f"phonon emission time                {tau_emission*1e12:.2f} ps")
print(f"phonon lifetime                     {tau_phonon*1e12:.1f} ps")
print(f"low-field mobility                  {mobility_cm2:.1e} cm2/Vs")
print(f"field                               {field_MVcm:.4f} MV/cm")
print(f"temperature                         {temperature:.0f} K")
print(f"lattice constant                    {lattice*1e10:.2f} angstrom")
print("HALF-DISC RESULT")
print(f"Fermi wave number kF                {kF*1e-10:.5f} 1/angstrom")
print(f"equilibrium Fermi energy            {EF:.4f} eV")
print(f"Omega/(vF kF)                       {q_example:.4f}")
print(f"forward Fermi energy                {k_plus*EF:.4f} eV")
print(f"backward Fermi energy               {k_minus*EF:.4f} eV")
print(f"high-density velocity               {v_limit*100:.4e} cm/s")
print(f"same, times hbar                    "
      f"{hbar_eVs*v_limit*1e10:.4f} eV angstrom")
print(f"finite-density velocity             {v_finite*100:.4e} cm/s")
print(f"finite/high-density ratio           {v_finite/v_limit:.5f}")
print(f"lowest density for two half-discs   {n_min*1e-4:.3e} cm^-2")
print("KINETIC TESTS (drift / high-density half-disc drift)")
print(f"s=0.03, no elastic scattering       {plateau_a:.4f}")
print(f"s=0.06, no elastic scattering       {plateau_b:.4f}")
print(f"forward filling, |x|<0.2, s=0.03    {forward_filling:.4f}")
print(f"backward filling, |x|<0.2, s=0.03   {backward_filling:.4f}")
print(f"ohmic case s=0.01 g=0.4, numeric    {ohmic_numeric:.5f}")
print(f"ohmic case, pi s/(2g)               {ohmic_formula:.5f}")
print("NEGLECTED EFFECTS IN THE EXAMPLE (drift ratios: high-density limit only)")
print(f"elastic scattering time             {tau_elastic*1e12:.3f} ps")
print(f"s at the example field              {s_example:.4f}")
print(f"g = emission time/elastic time      {g_example:.4f}")
print(f"drift ratio, finite emission only   {ratio_clean:.3f}")
for field, ratio in scan:
    print(f"drift ratio with elastic, {field:.3f} MV/cm  {ratio:.3f}")
print(f"mesh-refinement shift at 0.002      {mesh_shift:+.5f}")
print(f"onset field v/mobility              "
      f"{v_limit*100/mobility_cm2*1e-6:.5f} MV/cm")
print(f"field at which s = 1                "
      f"{field_MVcm/s_example:.4f} MV/cm")
print(f"thermal phonon occupation           {thermal_phonons:.5f}")
print(f"hot-phonon mean over the full disc  {hot_phonons:.3f}")
print(f"trigonal warping of energy, +/-     {warping*100:.2f} %")
print(f"Joule power at half-disc velocity   {power*1e-7:.1f} kW/cm2")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough typical values)
electron density                    1.0e+13 cm^-2
band velocity vF                    1.0e+08 cm/s
optical phonon energy               0.160 eV
phonon emission time                0.20 ps
phonon lifetime                     2.0 ps
low-field mobility                  2.0e+04 cm2/Vs
field                               0.0020 MV/cm
temperature                         300 K
lattice constant                    2.46 angstrom
HALF-DISC RESULT
Fermi wave number kF                0.05605 1/angstrom
equilibrium Fermi energy            0.3689 eV
Omega/(vF kF)                       0.4337
forward Fermi energy                0.4401 eV
backward Fermi energy               0.2801 eV
high-density velocity               2.7610e+07 cm/s
same, times hbar                    1.8173 eV angstrom
finite-density velocity             2.6953e+07 cm/s
finite/high-density ratio           0.97621
lowest density for two half-discs   9.404e+11 cm^-2
KINETIC TESTS (drift / high-density half-disc drift)
s=0.03, no elastic scattering       1.0007
s=0.06, no elastic scattering       1.0024
forward filling, |x|<0.2, s=0.03    0.9962
backward filling, |x|<0.2, s=0.03   0.0038
ohmic case s=0.01 g=0.4, numeric    0.03882
ohmic case, pi s/(2g)               0.03927
NEGLECTED EFFECTS IN THE EXAMPLE (drift ratios: high-density limit only)
elastic scattering time             0.738 ps
s at the example field              0.2500
g = emission time/elastic time      0.2711
drift ratio, finite emission only   1.231
drift ratio with elastic, 0.001 MV/cm  0.499
drift ratio with elastic, 0.002 MV/cm  0.757
drift ratio with elastic, 0.004 MV/cm  1.108
mesh-refinement shift at 0.002      +0.00006
onset field v/mobility              0.00138 MV/cm
field at which s = 1                0.0080 MV/cm
thermal phonon occupation           0.00206
hot-phonon mean over the full disc  0.345
trigonal warping of energy, +/-     1.99 %
Joule power at half-disc velocity   88.5 kW/cm2
all assertions hold
```
